**Bound charge and holes in a GaN cap on AlN**

The program tests the statement that, in a mean-field model at zero temperature, negative bound charge at a GaN-on-AlN interface yields a hole gas only when the first hole subband reaches the Fermi level. The onset thickness is t_c = ε(Δ + E₁)/(eS′), where ε is the GaN permittivity, Δ the depth of the surface valence edge below the Fermi level, E₁ the confinement energy, and S′ the bound charge magnitude less the part balanced at the back of the AlN. It asserts that the hole-free edge formula matches a finite-volume Poisson solution, and that the Airy-function onset matches diagonalization in the computed potential; both give 3.37 nm. Self-consistent Schrödinger–Poisson solutions at 300 K test the thermal density, the growth of hole density with thickness at fixed bound charge, and the effect of the surface barrier. For a 2 nm cap the valence edge lies 0.80 eV below the Fermi level, the hole density is negligible, and 99.7 % of the balancing charge is at the surface. Raising the surface barrier from 0.8 to 2.6 eV, with the same cap and bound charge, gives 1.9 × 10¹³ holes per cm². The material parameters are rough typical values, and the output also sizes some of the neglected effects. Exchange and correlation among the holes, and strain relaxation in thick caps, are left out and not sized.

## Program and output

```python
"""Result under test: negative bound charge at a GaN-on-AlN interface does not
guarantee holes. In a mean-field model at zero temperature, holes need the
first hole subband to reach the Fermi level:
    onset thickness = eps_cap * (delta + E1) / S_net.
S: magnitude of the negative bound sheet charge; delta: Fermi level minus
valence edge at the GaN surface; E1: hole confinement energy from the interface
valence edge; S_net: S minus the small part balanced at the back of the AlN.
"edge" is the interface GaN valence edge minus the Fermi level.
Energies are in eV (potentials in V), all other internal quantities in SI.
Material parameters are rough typical values, not measurements of one sample.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import bisect, brentq
from scipy.special import airy, ai_zeros, expit

q, hbar, nm = const.e, const.hbar, 1e-9
S = 0.08                         # C/m2
GAP, PHI, OFFSET = 3.4, 0.8, 0.8  # eV
ALN_GAP, BACK_FERMI = 6.1, 3.0   # eV, second one above AlN valence edge
EPS_CAP, EPS_ALN = 10 * const.epsilon_0, 9 * const.epsilon_0
T_ALN, T_CAP = 500 * nm, 2 * nm
M_Z, M_PLANE = 2.0 * const.m_e, 1.5 * const.m_e
DOS = M_PLANE * q / (np.pi * hbar**2)   # per m2 per eV, two spins
C_BACK = EPS_ALN / T_ALN
AIRY_ZERO = -ai_zeros(1)[0][0]


def thermal(temperature):
    return const.k * temperature / q


def airy_length(field, mass=M_Z):
    return (hbar**2 / (2 * mass * q * field))**(1 / 3)


def confinement(field, mass=M_Z):
    """Triangular well in GaN matched to a decaying wave in flat AlN."""
    length = airy_length(field, mass)

    def mismatch(energy):
        kappa = np.sqrt(2 * mass * q * (OFFSET - energy)) / hbar
        ai, slope = airy(-energy / (field * length))[:2]
        return slope - kappa * length * ai
    top = min(OFFSET * (1 - 1e-9), AIRY_ZERO * field * length)
    return brentq(mismatch, 1e-6, top)


def onset(charge=S, phi=PHI, mass=M_Z, gap=GAP):
    energy = 0.4
    for _ in range(40):
        net = charge - C_BACK * (BACK_FERMI - OFFSET + energy)
        energy = confinement(net / EPS_CAP, mass)
    return EPS_CAP * (gap - phi + energy) / net, energy, net


def edge_formula(thickness, phi=PHI, back=BACK_FERMI):
    c_cap = EPS_CAP / thickness
    top = S - c_cap * (GAP - phi) - C_BACK * (back - OFFSET)
    return top / (c_cap + C_BACK)


def solve_cap(thickness, phi=PHI, holes=True, temperature=300.0):
    """Poisson equation, with self-consistent quantum holes if requested."""
    n = int(round(thickness / (0.025 * nm)))
    h = thickness / n
    m = n + int(round(4 * nm / h))
    spacing = np.full(m + 1, h)
    spacing[-1] = T_ALN - (m - n) * h      # charge-free remainder of the AlN
    cell = np.where(np.arange(m + 1) < n, EPS_CAP, EPS_ALN) / spacing
    v_top, v_back = -(GAP - phi), -(BACK_FERMI - OFFSET)
    band = np.zeros((3, m))
    band[0, 1:] = cell[1:-1]
    band[1] = -(cell[:-1] + cell[1:])
    band[2, :-1] = cell[1:-1]
    boundary = np.zeros(m)
    boundary[0] = cell[0] * v_top
    boundary[-1] += cell[-1] * v_back
    fixed = np.zeros(m)
    fixed[n - 1] = -S
    v = solve_banded((1, 1), band, fixed - boundary)
    step_up = np.zeros(m)
    step_up[n:] = OFFSET
    step_up[n - 1] = OFFSET / 2
    kinetic = hbar**2 / (2 * M_Z * h**2 * q)

    def levels(potential):
        energies, waves = eigh_tridiagonal(
            2 * kinetic + step_up - potential, np.full(m - 1, -kinetic),
            select='i', select_range=(0, 11))
        return energies, waves**2

    density = 0.0
    if holes:
        if v[n - 1] > 0.4:
            x = h * np.arange(1, m + 1)
            v = np.interp(x, [0, thickness, thickness + T_ALN],
                          [v_top, 0.4, v_back])
        kt = thermal(temperature)
        for _ in range(200):
            energies, weight = levels(v)
            old = v.copy()
            for _ in range(60):
                arg = ((v - old)[:, None] - energies) / kt
                local = DOS * kt * (weight * np.logaddexp(0, arg)).sum(axis=1)
                slope = DOS * (weight * expit(arg)).sum(axis=1)
                flux = band[1] * v
                flux[:-1] += cell[1:-1] * v[1:]
                flux[1:] += cell[1:-1] * v[:-1]
                residual = flux + boundary - fixed - q * local
                jacobian = band.copy()
                jacobian[1] -= q * slope
                change = solve_banded((1, 1), jacobian, -residual)
                v = v + change
                if np.max(np.abs(change)) < 1e-9:
                    break
            if np.max(np.abs(v - old)) < 1e-7:
                break
        else:
            raise RuntimeError("self-consistent loop did not converge")
    energies = levels(v)[0]
    if holes:
        density = DOS * kt * np.logaddexp(0, -energies / kt).sum()
    return {"edge": v[n - 1], "subband": -energies[0], "p": density,
            "top": cell[0] * (v[0] - v_top),
            "back": cell[-1] * (v[-1] - v_back)}


# Electrostatics without holes.
for thickness in (1 * nm, 2 * nm, 5 * nm):
    numeric = solve_cap(thickness, holes=False)["edge"]
    assert abs(numeric - edge_formula(thickness)) < 1e-6

# Onset: analytic matching against diagonalization in the computed potential.
t_on, e_on, s_net = onset()
t_numeric = bisect(lambda t: solve_cap(t, holes=False)["subband"],
                   2 * nm, 5 * nm, xtol=1e-4 * nm)
assert abs(t_numeric - t_on) < 0.02 * nm

# Thin cap at room temperature.
edge = edge_formula(T_CAP)
field = (GAP - PHI + edge) / T_CAP
e_cap = confinement(field)


def thermal_density(temperature):
    kt = thermal(temperature)
    return DOS * kt * np.exp((edge - e_cap) / kt)


thin = solve_cap(T_CAP)
p_thin = thermal_density(300)
# Any grid error in the level is magnified by 1/kT in the logarithm.
assert abs(np.log(thin["p"] / p_thin)) < 0.25
assert thin["edge"] < -0.5 and thin["top"] / S > 0.99

# Valence edge at the Fermi level is still short of a degenerate hole gas.
t_edge = EPS_CAP * (GAP - PHI) / (S - C_BACK * (BACK_FERMI - OFFSET))
at_edge = solve_cap(t_edge)
assert abs(at_edge["edge"]) < 1e-3 and at_edge["p"] < 1e14

# Density against thickness; finite gas width makes the simple law run low.
rows = []
for t_nm in (1, 2, 3, 4, 6, 10, 20):
    result = solve_cap(t_nm * nm)
    law = max(0.0, s_net / q * (1 - t_on / (t_nm * nm)))
    rows.append((t_nm, result, law))
    assert result["edge"] < PHI       # no interband overlap across the cap
    if t_nm < t_on / nm:
        assert result["p"] < 1e14
    else:
        assert 0 < (result["p"] - law) * q / S < 0.07
        assert result["p"] < S / q

# Same cap and bound charge, different surface barrier.
phi_on = GAP - (s_net / EPS_CAP * T_CAP - e_on)
assert abs(solve_cap(T_CAP, phi=phi_on, holes=False)["subband"]) < 0.005
phi_control = 2.6
control = solve_cap(T_CAP, phi=phi_control)
assert control["p"] > 5e16

# Tunnelling of a non-equilibrium hole from the interface to the surface.
# The time depends exponentially on the c-axis mass, and the parabolic band
# used here overestimates the decay deep in the gap.
wave = np.sqrt(2 * M_Z * q) / hbar
action = 4 / 3 * wave * (field * T_CAP - e_cap)**1.5 / field
integral = quad(lambda s: np.sqrt(max(field * s * nm - e_cap, 0.0)),
                e_cap / field / nm, T_CAP / nm)[0] * nm
assert abs(action / (2 * wave * integral) - 1) < 1e-5
escape_time = const.h / (e_cap * q) * np.exp(action)

# Ionized impurities in AlN, estimated by full depletion.
doping = 1e23


def depletion_charge(bending):
    return np.sqrt(2 * EPS_ALN * q * doping * bending)


donor_bend = ALN_GAP + edge - OFFSET - 0.3
acceptor_bend = OFFSET - edge
for bending in (donor_bend, acceptor_bend):
    width = depletion_charge(bending) / (q * doping)
    drop = quad(lambda s: q * doping * s * width**2 / EPS_ALN, 0, 1)[0]
    assert abs(drop / bending - 1) < 1e-8
    assert width < T_ALN
donor_shift = -depletion_charge(donor_bend) * T_CAP / EPS_CAP
acceptor_shift = depletion_charge(acceptor_bend) * T_CAP / EPS_CAP

hard_energy = AIRY_ZERO * s_net / EPS_CAP * airy_length(s_net / EPS_CAP)
t_hard = EPS_CAP * (GAP - PHI + hard_energy) / s_net
assert t_edge < t_on < t_hard
back_span = edge_formula(T_CAP, back=0) - edge_formula(T_CAP, back=ALN_GAP)
surface_states = 1e18
state_shift = S / (q * surface_states)
monolayer, rough_breakdown = 0.26 * nm, 3e8

print("INPUTS (rough typical values)")
print(f"Bound charge {-S*100:.1f} uC/cm2 = {-S/q/1e4:.2e} e/cm2")
print(f"GaN gap {GAP} eV, surface barrier {PHI} eV, valence offset {OFFSET} eV")
print(f"AlN gap {ALN_GAP} eV, back Fermi level {BACK_FERMI} eV above its VB")
print(f"Relative permittivity GaN {EPS_CAP/const.epsilon_0:.0f}, "
      f"AlN {EPS_ALN/const.epsilon_0:.0f}")
print(f"Hole mass/m0: along c {M_Z/const.m_e:.1f}, "
      f"in plane {M_PLANE/const.m_e:.1f}")
print(f"Cap {T_CAP/nm:.1f} nm, AlN {T_ALN/nm:.0f} nm, temperature 300 K")
print("THIN CAP")
print(f"Surface valence edge minus Fermi level {-(GAP-PHI):.2f} eV")
print(f"Cap field {field/1e8:.2f} MV/cm, drop {field*T_CAP:.3f} V")
print(f"Interface valence edge minus Fermi level {edge:.3f} eV")
print(f"Confinement energy {e_cap:.3f} eV")
print(f"First subband minus Fermi level {edge-e_cap:.3f} eV")
print(f"Hole density: formula {p_thin/1e4:.2e}, "
      f"self-consistent {thin['p']/1e4:.2e} cm-2")
print(f"Countercharge: surface {100*thin['top']/S:.2f} %, "
      f"AlN back {100*thin['back']/S:.2f} %")
print("ONSET")
print(f"Edge meets Fermi level at {t_edge/nm:.2f} nm; "
      f"holes there {at_edge['p']/1e4:.2e} cm-2")
print(f"Subband onset: formula {t_on/nm:.3f} nm, numeric {t_numeric/nm:.3f} nm")
print(f"Onset confinement energy {e_on:.3f} eV; "
      f"hard-wall onset {t_hard/nm:.2f} nm")
print(f"Airy length at onset {airy_length(s_net/EPS_CAP)/nm:.3f} nm")
print("CAP SERIES: nm | edge eV | subband eV | holes cm-2 | simple law cm-2")
for t_nm, result, law in rows:
    print(f"{t_nm:3d} | {result['edge']:.3f} | {result['subband']:.3f} | "
          f"{result['p']/1e4:.2e} | {law/1e4:.2e}")
print("SURFACE CONTROL, same 2 nm cap and bound charge")
print(f"Surface barrier needed for hole onset {phi_on:.2f} eV")
print(f"Barrier {phi_control:.1f} eV gives {control['p']/1e4:.2e} holes/cm2")
print("SIZE OF NEGLECTED EFFECTS")
for charge in (0.06, 0.10):
    print(f"Onset for bound charge {-charge*100:.0f} uC/cm2: "
          f"{onset(charge=charge)[0]/nm:.2f} nm")
print(f"Onset for c-axis mass 1 m0: {onset(mass=const.m_e)[0]/nm:.2f} nm")
print(f"Onset for gap larger by 0.15 eV: {onset(gap=GAP+0.15)[0]/nm:.2f} nm")
print(f"Surface-level shift for {surface_states/1e4:.0e} states/(cm2 eV): "
      f"{state_shift:.2f} eV")
print(f"Edge span for back Fermi level across AlN gap: {back_span:.3f} eV")
print(f"Edge shift for AlN donors {doping/1e6:.0e} cm-3: {donor_shift:+.3f} eV")
print(f"Edge shift for AlN acceptors {doping/1e6:.0e} cm-3: "
      f"{acceptor_shift:+.3f} eV")
print(f"Edge shift per {monolayer/nm:.2f} nm monolayer: "
      f"{field*monolayer:.3f} eV")
print(f"Hole density in 2 nm cap at 500 K: {thermal_density(500)/1e4:.2e} cm-2")
print(f"Field / rough bulk breakdown field ({rough_breakdown/1e8:.0f} MV/cm): "
      f"{field/rough_breakdown:.1f}")
print(f"Cap voltage drop / GaN gap: {field*T_CAP/GAP:.2f}")
print(f"Hole escape time to surface, WKB estimate: {escape_time:.1e} s")
print("tests ok")
```

Running it gives:

```
INPUTS (rough typical values)
Bound charge -8.0 uC/cm2 = -4.99e+13 e/cm2
GaN gap 3.4 eV, surface barrier 0.8 eV, valence offset 0.8 eV
AlN gap 6.1 eV, back Fermi level 3.0 eV above its VB
Relative permittivity GaN 10, AlN 9
Hole mass/m0: along c 2.0, in plane 1.5
Cap 2.0 nm, AlN 500 nm, temperature 300 K
THIN CAP
Surface valence edge minus Fermi level -2.60 eV
Cap field 9.01 MV/cm, drop 1.802 V
Interface valence edge minus Fermi level -0.798 eV
Confinement energy 0.429 eV
First subband minus Fermi level -1.227 eV
Hole density: formula 3.91e-08, self-consistent 3.88e-08 cm-2
Countercharge: surface 99.72 %, AlN back 0.28 %
ONSET
Edge meets Fermi level at 2.89 nm; holes there 1.00e+06 cm-2
Subband onset: formula 3.370 nm, numeric 3.370 nm
Onset confinement energy 0.429 eV; hard-wall onset 3.54 nm
Airy length at onset 0.277 nm
CAP SERIES: nm | edge eV | subband eV | holes cm-2 | simple law cm-2
  1 | -1.697 | -2.129 | 2.73e-23 | 0.00e+00
  2 | -0.798 | -1.227 | 3.88e-08 | 0.00e+00
  3 | 0.098 | -0.331 | 4.47e+07 | 0.00e+00
  4 | 0.404 | -0.009 | 8.77e+12 | 7.83e+12
  6 | 0.415 | 0.030 | 2.31e+13 | 2.18e+13
 10 | 0.417 | 0.051 | 3.42e+13 | 3.29e+13
 20 | 0.419 | 0.065 | 4.22e+13 | 4.13e+13
SURFACE CONTROL, same 2 nm cap and bound charge
Surface barrier needed for hole onset 2.03 eV
Barrier 2.6 eV gives 1.89e+13 holes/cm2
SIZE OF NEGLECTED EFFECTS
Onset for bound charge -6 uC/cm2: 4.41 nm
Onset for bound charge -10 uC/cm2: 2.74 nm
Onset for c-axis mass 1 m0: 3.46 nm
Onset for gap larger by 0.15 eV: 3.54 nm
Surface-level shift for 1e+14 states/(cm2 eV): 0.50 eV
Edge span for back Fermi level across AlN gap: 0.022 eV
Edge shift for AlN donors 1e+17 cm-3: -0.074 eV
Edge shift for AlN acceptors 1e+17 cm-3: +0.046 eV
Edge shift per 0.26 nm monolayer: 0.234 eV
Hole density in 2 nm cap at 500 K: 1.15e+01 cm-2
Field / rough bulk breakdown field (3 MV/cm): 3.0
Cap voltage drop / GaN gap: 0.53
Hole escape time to surface, WKB estimate: 3.0e-07 s
tests ok
```
